# Dipole correction for asymmetric periodic slabs: potential, energy and self-consistency: verification in Python

```python
"""Dipole correction of an asymmetric periodic slab.

Result under test (Hartree units): for a neutral slab with charge density
rho(z), dipole per area m = integral z*rho and cell length L, the periodic
potential has a false vacuum field 4*pi*m/L.  Adding 4*pi*m*s(z), where s is
a sawtooth rising from -1/2 to 1/2 over the cell, removes it and leaves the
vacuum jump 4*pi*m.  The energy per area gains 2*pi*m**2/L.
The slab is a Kohn-Sham LDA jellium film with a low-density layer on one face.
phi is the electrostatic potential; an electron has potential energy -phi.
alpha is the slab polarizability per area and a = 4*pi*alpha/L.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import circulant, eigh
from scipy.optimize import brentq
from scipy.special import erf, j0, spence
from pyscf.dft import libxc

PI = np.pi
HA = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
NM = 1.0 / BOHR_NM
MVCM = HA / BOHR_NM * 10.0               # atomic field unit in MV/cm
MJM2 = HA * sc.e / (BOHR_NM * 1e-9)**2 * 1e3   # Ha/bohr^2 in mJ/m^2
KELVIN = sc.k / sc.e / HA

RS_FILM, RS_AD = 2.4, 4.0                # bohr
T_FILM, T_AD = 1.2 * NM, 0.4 * NM
EDGE = 0.5                               # softening of layer edges, bohr
TEMP = 300.0
N_FILM = 3 / (4 * PI * RS_FILM**3)
N_AD = 3 / (4 * PI * RS_AD**3)


def lda(density):
    """Exchange-correlation energy per electron and potential (PW92)."""
    n = np.maximum(density, 1e-16)
    rs = (3 / (4 * PI * n))**(1 / 3)
    root = np.sqrt(rs)
    ex = -0.75 * (3 * n / PI)**(1 / 3)
    A, a1, b1, b2, b3, b4 = 0.031091, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294
    q0 = -2 * A * (1 + a1 * rs)
    q1 = 2 * A * (b1 * root + b2 * rs + b3 * rs * root + b4 * rs**2)
    dq1 = A * (b1 / root + 2 * b2 + 3 * b3 * root + 4 * b4 * rs)
    log_term = np.log1p(1 / q1)
    ec = q0 * log_term
    dec = -2 * A * a1 * log_term - q0 * dq1 / (q1**2 + q1)
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


def coulomb(N, L, correct, jump=0.0):
    """Matrix giving phi from rho on the grid, and the unit sawtooth."""
    h = L / N
    z = (np.arange(N) + 0.5) * h
    saw = np.mod(z - jump, L) / L - 0.5
    G2 = (2 * PI * np.fft.fftfreq(N, 1 / N) / L)**2
    kernel = np.zeros(N)
    kernel[1:] = 4 * PI / G2[1:]
    K = circulant(np.fft.ifft(kernel).real)
    if correct:
        K = K + 4 * PI * L * h * np.outer(saw, saw)
    return K, saw


def layers(L, N, shift=0.0, t_film=T_FILM):
    """Unit profiles of film and adlayer; shift displaces the adlayer."""
    z = (np.arange(N) + 0.5) * L / N
    left = L / 2 - (t_film + T_AD) / 2
    mid = left + t_film

    def box(lo, hi):
        return 0.5 * (erf((z - lo) / EDGE) - erf((z - hi) / EDGE))
    return box(left, mid), box(mid + shift, mid + T_AD + shift)


def background(L, N, **kw):
    film, ad = layers(L, N, **kw)
    return N_FILM * film + N_AD * ad


def fermi_integral(eta):
    """Integral over x > 0 of log(1 + exp(eta - x))."""
    small = spence(1 + np.exp(-np.abs(eta)))
    return np.where(eta > 0, PI**2 / 6 + eta**2 / 2 + small, -small)


def scf(n_plus, L, n_pw, correct=True, U=0.0, v_ion=0.0, temp=TEMP, jump=0.0):
    """Self-consistent slab; U*saw is an additional frozen potential."""
    N = len(n_plus)
    h, kT = L / N, temp * KELVIN
    K, saw = coulomb(N, L, correct, jump)
    electrons = h * n_plus.sum()
    G2 = (2 * PI * np.fft.fftfreq(N, 1 / N) / L)**2
    n = np.fft.ifft(np.fft.fft(n_plus) * np.exp(-G2 / 2)).real
    n = np.maximum(n, 0)
    n *= electrons / (h * n.sum())
    # Thomas-Fermi screening model at fixed electron number: preconditioner
    D = (3 * PI**2 * n)**(1 / 3) / PI**2
    response = np.diag(D) - np.outer(D, D) / D.sum()
    P = np.linalg.inv(np.eye(N) + response @ K)
    p = np.arange(-n_pw, n_pw + 1)
    kinetic = np.diag(0.5 * (2 * PI * p / L)**2)
    index = (p[:, None] - p[None, :]) % N
    waves = np.exp(2j * PI * np.outer(np.arange(N), p) / N) / np.sqrt(L)
    X, F, beta = [], [], 0.6
    converged = False
    for iteration in range(1, 121):
        v = -(K @ (n_plus - n) + U * saw) + lda(n)[1] + v_ion
        eps, C = eigh(kinetic + (np.fft.fft(v) / N)[index])

        def occupation(mu):
            return kT / PI * np.logaddexp(0, (mu - eps) / kT)
        mu = brentq(lambda x: occupation(x).sum() - electrons,
                    eps[0] - 1, eps[0] + 5, xtol=1e-14, rtol=1e-14)
        w = occupation(mu)
        keep = w > 1e-18
        n_out = np.abs(waves @ C[:, keep])**2 @ w[keep]
        residual = n_out - n
        if h * np.abs(residual).sum() < 1e-10:
            converged = True
            break
        X.append(n.copy())
        F.append(P @ residual)
        X, F = X[-9:], F[-9:]
        step = beta * F[-1]
        if len(X) > 1:
            dX, dF = np.diff(np.array(X), axis=0).T, np.diff(np.array(F), axis=0).T
            gamma = np.linalg.lstsq(dF, F[-1], rcond=None)[0]
            step = step - (dX + beta * dF) @ gamma
        n = n + step
    assert converged, "self-consistency not reached"
    rho = n_plus - n_out
    free = -kT**2 / PI * fermi_integral((mu - eps) / kT).sum() + mu * electrons
    free += h * np.sum(n_out * (lda(n_out)[0] - v + v_ion))
    free += h * np.sum(rho * (0.5 * K @ rho + U * saw))
    return SimpleNamespace(h=h, L=L, rho=rho, n=n_out, mu=mu, free=free,
                           phi=K @ rho + U * saw, m=L * h * saw @ rho,
                           saw=saw, iterations=iteration)


def vacuum_field(phi, h):
    """Fields in 0.1 nm windows at the left and right cell edges."""
    k = int(round(0.1 * NM / h))
    return -(phi[k] - phi[0]) / (k * h), -(phi[-1] - phi[-1 - k]) / (k * h)


# --- functional checked against an independent library
trial = np.array([1e-4, 1e-3, N_AD, N_FILM, 0.1])
ref = libxc.eval_xc("LDA_X,LDA_C_PW", trial, spin=0, deriv=1)
assert np.allclose(lda(trial)[0], ref[0], atol=1e-6)
assert np.allclose(lda(trial)[1], ref[1][0], atol=1e-6)

# --- electrostatics against closed-form isolated Gaussian charge sheets
Lg, Ng = 40.0, 400
zg, hg = (np.arange(Ng) + 0.5) * Lg / Ng, Lg / Ng
rho_g, phi_iso, m_g = np.zeros(Ng), np.zeros(Ng), 0.0
for charge, centre, s in ((0.02, 15, 1.0), (-0.03, 20, 1.5), (0.01, 24, 1.0)):
    x = zg - centre
    gauss = np.exp(-x**2 / (2 * s**2))
    rho_g += charge * gauss / (s * np.sqrt(2 * PI))
    phi_iso -= 2 * PI * charge * (x * erf(x / (s * np.sqrt(2)))
                                  + s * np.sqrt(2 / PI) * gauss)
    m_g += charge * centre
Kp, _ = coulomb(Ng, Lg, False)
Kc, _ = coulomb(Ng, Lg, True)
gauss_error = np.ptp(Kc @ rho_g - phi_iso)
assert gauss_error < 1e-9
assert abs(phi_iso[-1] - phi_iso[0] - 4 * PI * m_g) < 1e-10
assert abs(vacuum_field(Kp @ rho_g, hg)[0] - 4 * PI * m_g / Lg) < 1e-9
E_iso = 0.5 * hg * rho_g @ phi_iso
E_per = 0.5 * hg * rho_g @ Kp @ rho_g
assert abs(E_iso - E_per - 2 * PI * m_g**2 / Lg) < 1e-10

# --- slab in three cells at the same mesh spacing and plane-wave cutoff
cells = {}
for nm in (3, 4, 6):
    L, N, npw = nm * NM, 80 * nm, 10 * nm
    bg = background(L, N)
    good = scf(bg, L, npw)
    bare = scf(bg, L, npw, correct=False)
    frozen = scf(bg, L, npw, correct=False, U=4 * PI * 1.2 * good.m)
    cells[nm] = SimpleNamespace(good=good, bare=bare,
                                slope=(frozen.m - good.m) / (0.2 * good.m))
L, N, npw = 4 * NM, 320, 40
bg = background(L, N)
main, plain = cells[4].good, cells[4].bare
jump_eV = (main.phi[-1] - main.phi[0]) * HA
field_good = max(np.abs(vacuum_field(main.phi, main.h)))
field_bare = vacuum_field(plain.phi, plain.h)[0]
assert field_good < 1e-3 * abs(field_bare)
assert abs(field_bare / (4 * PI * plain.m / L) - 1) < 1e-3

# --- mirror cell: no net dipole, no sawtooth, same isolated physics
mirror = scf(np.concatenate([bg, bg[::-1]]), 2 * L, 2 * npw, correct=False)
mirror_jump = (mirror.phi[N - 1] - mirror.phi[0]) * HA
energy_term = 2 * PI * main.m**2 / L
mirror_dE = main.free - mirror.free / 2
assert abs(mirror_jump - jump_eV) < 1e-3
assert abs(mirror_dE) < 0.05 * energy_term

# --- linear response: polarizability from genuine applied fields
F0 = 2e-4
alpha = (scf(bg, L, npw, U=-F0 * L).m - scf(bg, L, npw, U=F0 * L).m) / (2 * F0)
for nm, c in cells.items():
    a = 4 * PI * alpha / (nm * NM)
    c.a = a
    c.m_law = c.good.m / (1 - a)
    c.E_law = -2 * PI * c.good.m**2 / (nm * NM * (1 - a))
    c.E_err = c.bare.free - c.good.free
    # tolerances allow for the nonlinear response of the film
    assert abs(c.bare.m / c.m_law - 1) < 0.03
    assert abs(c.E_err / c.E_law - 1) < 0.05
    assert abs(c.slope / (-a / (1 - a)) - 1) < 0.03
assert abs(cells[3].slope) > 1 > abs(cells[4].slope)

# --- force on the adlayer: energy difference against electrostatic force
d = 0.01
bg_p, bg_m = background(L, N, shift=d), background(L, N, shift=-d)
slope_energy = (scf(bg_p, L, npw).free - scf(bg_m, L, npw).free) / (2 * d)
slope_field = main.h * main.phi @ (bg_p - bg_m) / (2 * d)
assert abs(slope_energy - slope_field) < 1e-7

# --- position of the jump: harmless in vacuum, harmful in the density tail
moved = scf(bg, L, npw, jump=0.2 * NM)
assert abs(moved.m / main.m - 1) < 1e-3
z = (np.arange(N) + 0.5) * main.h
bad_jump = L / 2 + (T_FILM + T_AD) / 2 + 0.3 * NM
K_bad, _ = coulomb(N, L, True, bad_jump)
q_tail = main.h * main.n[z > bad_jump].sum()
field_bad = vacuum_field(K_bad @ main.rho, main.h)[0]
assert abs(field_bad / (-4 * PI * q_tail) - 1) < 0.01

# --- numerical convergence and neglected effects


def drop(r):
    return (r.phi[-1] - r.phi[0]) * HA


fine_shift = drop(scf(background(L, 480), L, 60)) - jump_eV
cell_shift = drop(cells[6].good) - jump_eV
assert abs(fine_shift) < 2e-3 and abs(cell_shift) < 1e-3
thick_shift = drop(scf(background(L, N, t_film=1.5 * NM), L, npw)) - jump_eV
hot_shift = drop(scf(bg, L, npw, temp=600.0)) - jump_eV


def ion_shift(n):
    """Constant potential that makes density n the bulk equilibrium."""
    exc, vxc = lda(n)
    return -(0.2 * (3 * PI**2 * n)**(2 / 3) + vxc - exc)


film, ad = layers(L, N)
dv_film, dv_ad = ion_shift(N_FILM), ion_shift(N_AD)
with_ions = scf(bg, L, npw, v_ion=dv_film * film + dv_ad * ad)
ions_shift = drop(with_ions) - jump_eV

# one lateral harmonic of a normal dipole sheet decays as exp(-G*z);
# the ripple estimate puts point dipoles at the outer face of the adlayer
harmonic = quad(lambda r: r * j0(r) / (r * r + 1)**1.5, 0, 600, limit=2000)[0]
assert abs(harmonic - np.exp(-1)) < 1e-5
spacing = 1 / np.sqrt(N_AD * T_AD)       # square lattice, monovalent adatoms
distance = L / 2 - (T_FILM + T_AD) / 2
ripple = 4 * 2 * PI * main.m * np.exp(-2 * PI * distance / spacing)

print(f"film: r_s {RS_FILM} bohr, thickness {T_FILM/NM:.1f} nm")
print(f"adlayer: r_s {RS_AD} bohr, thickness {T_AD/NM:.1f} nm")
print(f"edge softening {EDGE} bohr; temperature {TEMP:.0f} K")
print(f"main cell {L/NM:.1f} nm, mesh {N} points, {2*npw+1} plane waves")
print(f"SCF iterations, corrected main cell: {main.iterations}")
print(f"Gaussian-sheet potential error: {gauss_error:.1e} Ha/e")
print(f"dipole per area, corrected: {main.m*NM:.5f} e/nm")
print(f"dipole per area, corrected: {main.m:.6f} e/bohr")
print(f"vacuum jump, corrected: {jump_eV:.4f} V")
print(f"vacuum jump, corrected: {jump_eV/HA:.6f} Ha/e")
print(f"work function, bare face: {(-main.phi[0]-main.mu)*HA:.3f} eV")
print(f"work function, adlayer face: {(-main.phi[-1]-main.mu)*HA:.3f} eV")
print(f"vacuum field, uncorrected: {field_bare*MVCM:.4f} MV/cm")
print(f"vacuum field, corrected (largest): {field_good*MVCM:.1e} MV/cm")
print(f"vacuum jump, mirror cell: {mirror_jump:.4f} V")
print(f"energy term 2 pi m^2/L: {energy_term*MJM2:.4f} mJ/m^2")
print(f"energy, corrected minus mirror: {mirror_dE*MJM2:.1e} mJ/m^2")
print(f"4 pi alpha (effective thickness): {4*PI*alpha/NM:.4f} nm")
for nm, c in cells.items():
    print(f"cell {nm} nm: a = {c.a:.4f}")
    print(f"  jump, corrected: {drop(c.good):.4f} V")
    print(f"  4 pi m from uncorrected run: {4*PI*c.bare.m*HA:.4f} V")
    print(f"  4 pi m0/(1-a), predicted: {4*PI*c.m_law*HA:.4f} V")
    print(f"  uncorrected energy error: {c.E_err*MJM2:.4f} mJ/m^2")
    print(f"  predicted energy error: {c.E_law*MJM2:.4f} mJ/m^2")
    print(f"  frozen-loop multiplier: {c.slope:.4f}")
    print(f"  predicted multiplier: {-c.a/(1-c.a):.4f}")
print(f"adlayer dE/dx, from energies: {slope_energy:.4e} Ha/bohr^3")
print(f"adlayer dE/dx, from potential: {slope_field:.4e} Ha/bohr^3")
print(f"jump moved 0.2 nm towards bare face: relative change of m {moved.m/main.m-1:.1e}")
print(f"jump 0.3 nm from adlayer: tail charge {q_tail*NM**2:.2e} e/nm^2")
print(f"  resulting false field at fixed density: {field_bad*MVCM:.4f} MV/cm")
print(f"shift of jump, finer mesh and cutoff: {fine_shift*1e3:.3f} mV")
print(f"shift of jump, 6 nm cell: {cell_shift*1e3:.4f} mV")
print(f"shift of jump, film 1.5 nm thick: {thick_shift*1e3:.1f} mV")
print(f"shift of jump, electrons at 600 K: {hot_shift*1e3:.2f} mV")
print(f"ionic potential, film, adlayer: {dv_film*HA:.3f}, {dv_ad*HA:.3f} eV")
print(f"shift of jump, ionic potential: {ions_shift*1e3:.1f} mV")
print(f"adatom spacing {spacing/NM:.3f} nm; point-dipole ripple at jump {ripple*HA:.1e} V")
print("all tests passed")
```

Running it gives:

```
film: r_s 2.4 bohr, thickness 1.2 nm
adlayer: r_s 4.0 bohr, thickness 0.4 nm
edge softening 0.5 bohr; temperature 300 K
main cell 4.0 nm, mesh 320 points, 81 plane waves
SCF iterations, corrected main cell: 15
Gaussian-sheet potential error: 1.4e-15 Ha/e
dipole per area, corrected: 0.03592 e/nm
dipole per area, corrected: 0.001901 e/bohr
vacuum jump, corrected: 0.6500 V
vacuum jump, corrected: 0.023887 Ha/e
work function, bare face: 3.544 eV
work function, adlayer face: 2.894 eV
vacuum field, uncorrected: 2.8757 MV/cm
vacuum field, corrected (largest): 5.8e-08 MV/cm
vacuum jump, mirror cell: 0.6500 V
energy term 2 pi m^2/L: 0.4676 mJ/m^2
energy, corrected minus mirror: -3.7e-04 mJ/m^2
4 pi alpha (effective thickness): 1.7403 nm
cell 3 nm: a = 0.5801
  jump, corrected: 0.6500 V
  4 pi m from uncorrected run: 1.5468 V
  4 pi m0/(1-a), predicted: 1.5479 V
  uncorrected energy error: -1.4840 mJ/m^2
  predicted energy error: -1.4848 mJ/m^2
  frozen-loop multiplier: -1.3818
  predicted multiplier: -1.3814
cell 4 nm: a = 0.4351
  jump, corrected: 0.6500 V
  4 pi m from uncorrected run: 1.1503 V
  4 pi m0/(1-a), predicted: 1.1506 V
  uncorrected energy error: -0.8276 mJ/m^2
  predicted energy error: -0.8277 mJ/m^2
  frozen-loop multiplier: -0.7702
  predicted multiplier: -0.7701
cell 6 nm: a = 0.2900
  jump, corrected: 0.6500 V
  4 pi m from uncorrected run: 0.9155 V
  4 pi m0/(1-a), predicted: 0.9155 V
  uncorrected energy error: -0.4391 mJ/m^2
  predicted energy error: -0.4391 mJ/m^2
  frozen-loop multiplier: -0.4086
  predicted multiplier: -0.4085
adlayer dE/dx, from energies: -1.8062e-04 Ha/bohr^3
adlayer dE/dx, from potential: -1.8062e-04 Ha/bohr^3
jump moved 0.2 nm towards bare face: relative change of m -7.7e-08
jump 0.3 nm from adlayer: tail charge 3.30e-03 e/nm^2
  resulting false field at fixed density: -0.5975 MV/cm
shift of jump, finer mesh and cutoff: 0.001 mV
shift of jump, 6 nm cell: -0.0000 mV
shift of jump, film 1.5 nm thick: -17.9 mV
shift of jump, electrons at 600 K: -0.26 mV
ionic potential, film, adlayer: -1.573, -0.060 eV
shift of jump, ionic potential: 281.8 mV
adatom spacing 0.315 nm; point-dipole ripple at jump 5.3e-11 V
all tests passed
```
